## The result and its conventions

**On what is claimed.** A polyatomic gas carries a plane sound wave. Translation and rotation have the molar heat capacity $c_\infty$ at constant volume and follow the wave at once. Vibration has the molar heat capacity $c_{\rm vib}$ and follows with a relaxation time $\tau$. Then

$$\frac{\omega^2}{k^2}=\frac p\rho\left(1+\frac{R}{c_v(\omega)}\right),\qquad c_v(\omega)=c_\infty+\frac{c_{\rm vib}}{1+i\omega\tau},$$

and to first order in $c_{\rm vib}$

$$\alpha\lambda=\pi s\,\frac{\omega\tau}{1+\omega^2\tau^2},\qquad v=V_\infty\left[1-\frac{s}{2(1+\omega^2\tau^2)}\right],\qquad s=\frac{R\,c_{\rm vib}}{c_p c_v}.$$

The absorption per wavelength peaks at $\pi s/2$ where $\omega\tau=1$, and the speed rises by the fraction $s/2$ from low to high frequency.

**On the signs.** Waves vary as $e^{i(\omega t-kx)}$ with $k=\omega/v-i\alpha$. Here $v$ is the phase speed, $\lambda=2\pi v/\omega$, and $\alpha>0$ is the decay rate of the amplitude; the energy flux decays as $e^{-2\alpha x}$. The ratio $\omega^2/k^2$ is complex, so it is not $v^2$.

**On the heat capacities in $s$.** Write $c_{v0}=c_\infty+c_{\rm vib}$, $c_{p0}=c_{v0}+R$ and $c_{p\infty}=c_\infty+R$. To first order in $c_{\rm vib}$ it does not matter which of these enter the denominator of $s$. The choice that makes later formulas close without expansion is

$$s=\frac{R\,c_{\rm vib}}{c_\infty\,c_{p0}}.$$

**On the meaning of $\tau$.** Let $T$ be the temperature of translation and rotation and $T_v$ that of vibration. The relaxation law is $\dot T_v=(T-T_v)/\tau$, so $\tau$ is the decay time at fixed $T$.

## First derivation: the linearised gas equations

**On where the complex heat capacity comes from.** Let $\delta$, $\theta$ and $\theta_v$ be the relative deviations of density, $T$ and $T_v$ from rest, and $u$ the gas velocity. Compression does the work $RT_0\delta$ on one mole, and this work is shared between the two energy stores:

$$c_\infty\theta+c_{\rm vib}\theta_v=R\,\delta .$$

The relaxation law gives $\theta_v=\theta/(1+i\omega\tau)$. Hence $c_v(\omega)\,\theta=R\,\delta$. The complex heat capacity is thus the ratio of absorbed energy to the swing of $T$, with the lag of $T_v$ included.

**On the step to the wave number.** The ideal gas law gives $p'/p=\delta+\theta=[1+R/c_v(\omega)]\,\delta$. Continuity and momentum balance read

$$\partial_t\delta=-\partial_x u,\qquad \rho\,\partial_t u=-\partial_x p'.$$

Eliminating $u$ gives $\rho\,\omega^2\delta=k^2p'$, which is the stated formula for $\omega^2/k^2$.

**On the two limiting speeds.** For $\omega\tau\to0$ and $\omega\tau\to\infty$ the formula gives

$$V_0^2=\frac p\rho\frac{c_{p0}}{c_{v0}},\qquad V_\infty^2=\frac p\rho\frac{c_{p\infty}}{c_\infty}.$$

Their ratio is

$$\frac{V_\infty^2}{V_0^2}=\frac{(c_\infty+R)(c_\infty+c_{\rm vib})}{c_\infty c_{p0}}=1+\frac{R\,c_{\rm vib}}{c_\infty c_{p0}}=1+s .$$

**On the second relaxation time.** Multiply numerator and denominator of $k^2/\omega^2$ by $1+i\omega\tau$:

$$\frac{k^2}{\omega^2}=\frac\rho p\,\frac{c_{v0}+i\omega\tau c_\infty}{c_{p0}+i\omega\tau c_{p\infty}}
=\frac1{V_\infty^2}\left(1+\frac{s}{1+iX}\right),\qquad X=\omega\tau\,\frac{c_{p\infty}}{c_{p0}} .$$

The wave therefore sees the time $\tau c_{p\infty}/c_{p0}$, which is shorter than $\tau$. No expansion has been made so far.

**On the small-$c_{\rm vib}$ form.** The square root to first order in $s$ is

$$k=\frac{\omega}{V_\infty}\left[1+\frac s2\,\frac{1-iX}{1+X^2}\right].$$

Replacing $X$ by $\omega\tau$ changes the bracket in second order, because $s$ is itself of first order. The imaginary part gives $\alpha=(\omega/V_\infty)\,s\omega\tau/[2(1+\omega^2\tau^2)]$. Multiplication by $\lambda=2\pi V_\infty/\omega$ gives the stated $\alpha\lambda$, and the real part gives the stated $v$. Since $y/(1+y^2)$ has its maximum $1/2$ at $y=1$, the peak is $\pi s/2$.

**On the peak without expansion.** Put $k=|k|e^{-i\varphi}$, so that $\alpha\lambda=2\pi\tan\varphi$. The formula for $k^2$ gives

$$\tan2\varphi=\frac{sX}{1+s+X^2}.$$

The angle $2\varphi$ lies between 0 and $\pi/2$, where $\tan\varphi$ grows with $\tan2\varphi$. Both peak at $X=r$ with $r=\sqrt{1+s}=V_\infty/V_0$. There $\tan2\varphi=(r^2-1)/(2r)$, which is solved by $\tan\varphi=(r-1)/(r+1)$. Hence

$$(\alpha\lambda)_{\max}=2\pi\,\frac{V_\infty-V_0}{V_\infty+V_0}\quad\text{at}\quad \omega\tau=\sqrt{\frac{c_{p0}\,c_{v0}}{c_{p\infty}\,c_\infty}} .$$

Because $r-1=s/(r+1)$, the height equals $2\pi s/(r+1)^2$. It lies below $\pi s/2$, since $r>1$.

## Second derivation: entropy production and causality

**On the plan.** This route works to first order in $c_{\rm vib}$. It obtains the absorption from an energy balance in real quantities, then the dispersion from the absorption. It uses no complex heat capacity.

**On the temperature lag.** To lowest order the wave is that of a gas with frozen vibration. Its temperature is $T=T_0+\Theta\cos\omega t$, and the difference $D=T-T_v$ obeys

$$\dot D+\frac D\tau=-\omega\Theta\sin\omega t .$$

The steady solution and its mean square are

$$D=\Theta\,\frac{\omega\tau(\omega\tau\cos\omega t-\sin\omega t)}{1+\omega^2\tau^2},\qquad \overline{D^2}=\frac{\Theta^2}{2}\,\frac{\omega^2\tau^2}{1+\omega^2\tau^2}.$$

**On the entropy.** The heat current $c_{\rm vib}D/\tau$ per mole leaves a store at $T$ and enters one at $T_v$. The entropy production is this current times $1/T_v-1/T$, hence $c_{\rm vib}D^2/(\tau T_0^2)$ to second order in the amplitude.

**On why $T_0$ times entropy is lost work.** Let the entropy produced in each cycle be removed as heat at $T_0$. The gas element then returns to its initial state, and the first law makes the net work done on it equal to the heat removed. The mean lost power per mole is

$$W=\frac{c_{\rm vib}\overline{D^2}}{\tau T_0}=\frac{c_{\rm vib}\Theta^2}{2\tau T_0}\,\frac{\omega^2\tau^2}{1+\omega^2\tau^2}.$$

**On the energy of the wave.** Let $\Delta$ be the amplitude of the relative density change, $M$ the molar mass and $\gamma=c_{p\infty}/c_\infty$. A travelling plane wave has velocity amplitude $V_\infty\Delta$ and equal mean kinetic and elastic energies. With $MV_\infty^2=\gamma RT_0$ and $\Theta=(\gamma-1)T_0\Delta$, the mean energy per mole is

$$E=\tfrac12MV_\infty^2\Delta^2=\frac{\gamma R\,\Theta^2}{2(\gamma-1)^2T_0}.$$

**On the absorption.** The energy flux is the energy density times $V_\infty$, so its decay requires $2\alpha V_\infty E=W$. Therefore

$$\alpha\lambda=\frac{\pi W}{\omega E}=\pi\,\frac{(\gamma-1)^2c_{\rm vib}}{\gamma R}\,\frac{\omega\tau}{1+\omega^2\tau^2}.$$

With $\gamma-1=R/c_\infty$ the prefactor is $\pi Rc_{\rm vib}/(c_\infty c_{p\infty})$, which is $\pi s$ to first order.

**On causality.** Let no signal outrun $V_\infty$. After a path $d$, remove the delay $d/V_\infty$ from the received signal. The remaining transfer factor is $e^{-iqd}$ with

$$q=k-\frac{\omega}{V_\infty}=\omega\left(\frac1v-\frac1{V_\infty}\right)-i\alpha .$$

Its impulse response vanishes before time zero, so the factor is analytic for ${\rm Im}\,\omega<0$. To first order the factor is $1-iqd$, so $q$ is analytic there too. Take $q/\omega$ to be regular at $\omega=0$ and to vanish at large $|\omega|$. The Kramers–Kronig relation then gives

$$\frac1{v(\omega)}-\frac1{V_\infty}=\frac2\pi\,{\rm P}\!\!\int_0^\infty\frac{\alpha(\omega')}{\omega'^2-\omega^2}\,d\omega' .$$

**On the principal value.** Put $x=\omega\tau$ and $y=\omega'\tau$. The absorption is $\alpha=\frac{s}{2V_\infty\tau}\,\frac{y^2}{1+y^2}$. The principal value of $\int_0^\infty dy/(y^2-x^2)$ is zero: cutting out $x\pm\epsilon$ leaves $\frac1{2x}\ln\frac{2x+\epsilon}{2x-\epsilon}$, which tends to zero with $\epsilon$. A constant may therefore be subtracted from the numerator:

$$\frac{1}{y^2-x^2}\left(\frac{y^2}{1+y^2}-\frac{x^2}{1+x^2}\right)=\frac1{(1+x^2)(1+y^2)} .$$

The integral over $y$ is $\frac{\pi}{2}/(1+x^2)$, and so

$$\frac1v=\frac1{V_\infty}\left[1+\frac{s}{2(1+\omega^2\tau^2)}\right].$$

Inversion to first order gives the stated $v$, and its two limits differ by the fraction $s/2$.

## A model process gas

**On the input.** Consider a model process gas in a vacuum chamber at 600 Pa and 240 K. Its molecules are assumed to be linear, with mass 44 amu and classical rotation, so $c_\infty=\frac52R$. One doubly degenerate harmonic vibration is assumed, with characteristic temperature $\Theta_v=$ 960 K. The relaxation frequency $1/(2\pi\tau)$ is assumed to be 240 Hz, so $\tau=$ 0.663 ms. With $z=\Theta_v/T_0$,

$$c_{\rm vib}=2R\,\frac{z^2e^z}{(e^z-1)^2},$$

which is 0.608 $R$, and $s=$ 0.0592.

**On the size of the effect.**

| Quantity | First order | Without expansion |
|---|---|---|
| Peak of $\alpha\lambda$ | 0.0930 | 0.0904 |
| Frequency of the peak (Hz) | 240 | 290 |
| Rise of speed (%) | 2.96 | 2.92 |

The speed goes from 244.8 m/s to 252.0 m/s. At the peak the amplitude falls by a factor $e$ over 9.48 m through relaxation.

**On the shifted peak.** The height is corrected by 2.86 %, but the frequency by 20.8 %. The height contains $s$ alone, whereas the position is governed by $c_{\rm vib}/c_\infty$ and $c_{\rm vib}/c_{p\infty}$, which are larger than $s$ here.

**On pressure.** Since $p/\rho=RT_0/M$, both limiting speeds are independent of pressure. If binary collisions relax the vibration, $\tau$ varies as $1/p$ at fixed temperature. The peak then keeps its height and moves to 48.3 Hz at 100 Pa.

## What each route assumes

**On the common ground.** Both routes take an ideal gas, a plane wave of small amplitude, rotation in step with translation, and one vibrational store with one time $\tau$. Both leave out viscosity, heat conduction and diffusion.

**On the first route.** It needs the linearised balances of mass, momentum and energy. Its formula for $\omega^2/k^2$ and its closed form for the peak hold for any $c_{\rm vib}$ under these premises; a small $c_{\rm vib}$ enters with the expansion of the square root.

**On the second route.** It needs a small $c_{\rm vib}$ from the start, because the lag and the wave energy are computed in the frozen wave. Its absorption rests on the second law and an energy balance. Its dispersion rests in addition on $V_\infty$ as the greatest signal speed and on the stated behaviour of $q/\omega$ at zero and large frequency.